# Why Flerovium Is Quasi Closed-Shell: Spin-Orbit Splitting against Bond Energy: a numerical check

```python
"""Result under test: a p^2 atom goes smoothly from 3P0 to closed (p1/2)^2.
zeta: spin-orbit parameter (zeta l.s); F2 = F^2/25: Slater parameter.
S = sqrt(9 zeta^2 + 30 zeta F2 + 225 F2^2)
E(J=0) = (5 F2 - zeta - S)/2,  E(J=1) = -5 F2 - zeta/2
weight of (p1/2)^2: w = (1 + (3 zeta + 5 F2)/S)/2;  orbital gap = 3 zeta/2
Bond bound: D(zeta) >= D(0) - A, with A = -5 F2 - E(J=0).
The flerovium atom supplies zeta and F2 from a radial Dirac-LDA calculation.
Radial work is in hartree atomic units, model work in eV.
"""
import numpy as np
from scipy import sparse
from scipy.constants import physical_constants, fine_structure
from scipy.linalg import solve_triangular
from scipy.optimize import brentq
from pyscf.dft import libxc

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
BOHR_M = physical_constants["Bohr radius"][0]
LIGHT = 1.0 / fine_structure

# ---------- many-electron algebra in a determinant basis ----------


def excitation_operators(n_modes, n_electrons):
    """Matrices of c_i^dagger c_j in the sector with fixed electron number."""
    lower = sparse.csr_matrix([[0.0, 1.0], [0.0, 0.0]])
    sign = sparse.diags([1.0, -1.0])
    annihilate = []
    for i in range(n_modes):
        op = sparse.identity(1)
        for j in range(n_modes):
            factor = sign if j < i else lower if j == i else sparse.identity(2)
            op = sparse.kron(op, factor, format="csr")
        annihilate.append(op)
    keep = [s for s in range(2**n_modes) if bin(s).count("1") == n_electrons]
    columns = [op[:, keep].tocsr() for op in annihilate]
    return np.array([[(a.T @ b).toarray() for b in columns] for a in columns])


def one_body(matrix, exc):
    return np.tensordot(matrix, exc, 2)


def pad(block, n_orb):
    out = np.zeros((n_orb, n_orb), dtype=block.dtype)
    out[:3, :3] = block
    return out


# Quadrupole matrix elements between real p orbitals, by sphere quadrature
cos_t, w_t = np.polynomial.legendre.leggauss(8)
phi = 2 * np.pi * np.arange(12) / 12
ct, ph = np.meshgrid(cos_t, phi, indexing="ij")
st = np.sqrt(1 - ct**2)
unit = np.array([st * np.cos(ph), st * np.sin(ph), ct]).reshape(3, -1)
w_sphere = np.repeat(w_t, 12) / 24
quad = np.einsum("ag,bg->abg", unit, unit) - np.eye(3)[:, :, None] / 3
quad_p = 3 * np.einsum("g,abg,ig,jg->abij", w_sphere, quad, unit, unit)

levi = np.zeros((3, 3, 3))
for a, b, c in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    levi[a, b, c], levi[a, c, b] = 1.0, -1.0
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])


def coulomb_unit_f2(exc, n_orb):
    """Two-electron quadrupole repulsion for F2 = 1, that is F^2 = 25."""
    total = 0.0
    for a in range(3):
        for b in range(3):
            q = np.kron(pad(quad_p[a, b], n_orb), np.eye(2))
            q_many = one_body(q, exc)
            total = total + 0.75 * 25 * (q_many @ q_many - one_body(q @ q, exc))
    return total


def spin_orbit_matrix(n_orb):
    return sum(np.kron(pad(-1j * levi[a], n_orb), pauli[a] / 2) for a in range(3))


def root_s(z, f):
    return np.sqrt(9 * z**2 + 30 * z * f + 225 * f**2)


def ground_energy(z, f):
    return (5 * f - z - root_s(z, f)) / 2


def closed_weight(z, f):
    return (1 + (3 * z + 5 * f) / root_s(z, f)) / 2


exc_atom = excitation_operators(6, 2)
ls_one = spin_orbit_matrix(3)
coul_atom = coulomb_unit_f2(exc_atom, 3)
so_atom = one_body(ls_one, exc_atom)
ls_val, ls_vec = np.linalg.eigh(ls_one)
assert np.allclose(ls_val, [-1, -1, 0.5, 0.5, 0.5, 0.5])
proj_half = ls_vec[:, :2] @ ls_vec[:, :2].conj().T
assert np.allclose(np.diag(proj_half), 1 / 3)
assert np.allclose(np.diag(ls_one), 0)
n_half = one_body(proj_half, exc_atom)
both_half = n_half @ (n_half - np.eye(15)) / 2
term_values = np.linalg.eigvalsh(coul_atom)
assert np.allclose(term_values, [-5] * 9 + [1] * 5 + [10])


def diagonalize_atom(z, f):
    val, vec = np.linalg.eigh(f * coul_atom + z * so_atom)
    g = vec[:, 0]
    return val, (g.conj() @ both_half @ g).real


for z in (0.3, 1.0, 4.0, 12.0, 50.0):
    values, weight = diagonalize_atom(z, 1.0)
    upper0 = (5 - z + root_s(z, 1.0)) / 2
    two = np.linalg.eigvalsh([[-5 + z / 2, z / 2**0.5], [z / 2**0.5, 1.0]])
    expected = [ground_energy(z, 1.0), upper0] + [-5 - z / 2] * 3
    expected += [two[0]] * 5 + [two[1]] * 5
    assert np.allclose(values, np.sort(expected), atol=1e-9)
    assert np.allclose(values[1:4], -5 - z / 2, atol=1e-9)
    assert values[4] > values[3] + 1e-3
    assert abs(weight - closed_weight(z, 1.0)) < 1e-9
values, weight = diagonalize_atom(1000.0, 1.0)
assert abs((values[0] + 2000) / (-50 / 3000) - 1) < 0.02
assert abs((1 - weight) / (50 / 9e6) - 1) < 0.02
assert abs(values[1] - values[0] - (1500 - 5)) < 0.05

# ---------- radial Dirac-Kohn-Sham atom ----------
CHARGE = 114
MASS_NUMBER = 289
nuc_radius = 1.2e-15 * MASS_NUMBER ** (1 / 3) / BOHR_M
log_r = np.linspace(np.log(1e-6), np.log(60.0), 1300)
step = log_r[1] - log_r[0]
r = np.exp(log_r)
v_nuc = np.where(r > nuc_radius, -CHARGE / r,
                 -CHARGE * (3 - (r / nuc_radius) ** 2) / (2 * nuc_radius))


def make_block(kappa):
    """Orthonormal large and small Gaussian spaces in kinetic balance."""
    l = kappa if kappa > 0 else -kappa - 1
    expo = 0.008 * 1.8 ** np.arange(43 if l < 2 else 32)
    x = r[:, None]
    gauss = np.exp(-expo * x**2) * np.sqrt(x * step)
    large = x ** (l + 1) * gauss
    small = (l + 1 + kappa) * x**l * gauss - 2 * expo * x ** (l + 2) * gauss
    norm = np.linalg.norm(large, axis=0)
    u_large, t_large = np.linalg.qr(large / norm)
    u_small, t_small = np.linalg.qr(small / norm)
    momentum = solve_triangular(t_large, t_small.T, trans="T").T
    return u_large, u_small, momentum


blocks = {k: make_block(k) for k in (-1, 1, -2, 2, -3, 3, -4)}


def dirac_levels(kappa, potential, light, count):
    u_l, u_s, mom = blocks[kappa]
    n = u_l.shape[1]
    h_ll = u_l.T @ (potential[:, None] * u_l)
    h_ss = u_s.T @ (potential[:, None] * u_s) - 2 * light**2 * np.eye(n)
    h = np.block([[h_ll, light * mom.T], [light * mom, h_ss]])
    val, vec = np.linalg.eigh(h)
    pick = vec[:, n:n + count]
    return val[n:n + count], u_l @ pick[:n], u_s @ pick[n:]


def multipole_potential(weighted_density, k):
    """Radial potential of order k, with the kink correction of the grid."""
    d = weighted_density
    inner = np.cumsum(d * r**k) / r ** (k + 1)
    tail = d / r ** (k + 1)
    outer = (np.cumsum(tail[::-1])[::-1] - tail) * r**k
    return inner + outer - step * (2 * k + 1) * d / (12 * r)


def run_atom(occ_half, occ_three, light, potential):
    """Self-consistent field for chosen 7p1/2 and 7p3/2 occupations."""
    shells = {-1: [2] * 7, 1: [2] * 5 + [occ_half], -2: [4] * 5 + [occ_three],
              2: [4] * 4, -3: [6] * 4, 3: [6] * 2, -4: [8] * 2}
    assert abs(sum(sum(o) for o in shells.values()) - CHARGE) < 1e-12
    for _ in range(220):
        density, band, levels = np.zeros_like(r), 0.0, {}
        for kappa, occ in shells.items():
            e, p, q = dirac_levels(kappa, potential, light, len(occ))
            density += (p**2 + q**2) @ np.array(occ, dtype=float)
            band += np.dot(occ, e)
            levels[kappa] = (e[-1], p[:, -1], q[:, -1])
        hartree = multipole_potential(density, 0)
        rho = density / (4 * np.pi * r**3 * step)
        exc, vxc = libxc.eval_xc("lda,vwn", rho, spin=0)[:2]
        new = v_nuc + hartree + np.asarray(vxc[0]).ravel()
        energy = band - density @ (potential - v_nuc)
        energy += density @ (hartree / 2 + np.asarray(exc).ravel())
        error = np.max(np.abs(r * (new - potential)))
        if error < 2e-6:
            break
        potential = potential + 0.3 * (new - potential)
    assert error < 2e-6, "self-consistency not reached"
    return energy, levels, potential


# Solver checks on analytically known cases
hyd_charge = 60
for kappa in (1, -2):
    gamma = np.sqrt(kappa**2 - (hyd_charge / LIGHT) ** 2)
    ratio = hyd_charge / LIGHT / (2 - abs(kappa) + gamma)
    sommerfeld = LIGHT**2 * (1 / np.sqrt(1 + ratio**2) - 1)
    found = dirac_levels(kappa, -hyd_charge / r, LIGHT, 1)[0][0]
    assert abs(found / sommerfeld - 1) < 1e-5
hyd_2p = r**4 * np.exp(-r) / 24 * r * step
assert abs(hyd_2p @ multipole_potential(hyd_2p, 2) - 45 / 512) < 1e-6

scaled = r * CHARGE ** (1 / 3) / 0.8853
guess = v_nuc + CHARGE * (1 - 1 / (1 + 0.536 * scaled) ** 2) / r
e_ground, lev, v_ground = run_atom(2, 0, LIGHT, guess)
_, lev_mid, v_mid = run_atom(1.5, 0.5, LIGHT, v_ground)
e_excited, _, _ = run_atom(1, 1, LIGHT, v_mid)
_, lev_nr, _ = run_atom(2 / 3, 4 / 3, 100 * LIGHT, guess)


def gap_ev(levels):
    return (levels[-2][0] - levels[1][0]) * HARTREE_EV


def mean_radius(level):
    return r @ (level[1] ** 2 + level[2] ** 2)


gap = gap_ev(lev)
gap_mid = gap_ev(lev_mid)
gap_total = (e_excited - e_ground) * HARTREE_EV
gap_nr = gap_ev(lev_nr)
assert abs(gap_mid - gap_total) < 0.03
assert abs(gap_nr) < 0.01 < gap
cross = lev[1][1] * lev[-2][1] + lev[1][2] * lev[-2][2]
dens3 = lev[-2][1] ** 2 + lev[-2][2] ** 2
f2 = cross @ multipole_potential(cross, 2) / 25 * HARTREE_EV
f2_three = dens3 @ multipole_potential(dens3, 2) / 25 * HARTREE_EV
zeta = 2 * gap / 3
w_fl = closed_weight(zeta, f2)
diff = 2 * gap + 5 * f2_three
w_separate = (1 + diff / np.sqrt(diff**2 + 200 * f2**2)) / 2
values, weight = diagonalize_atom(zeta, f2)
assert abs(weight - w_fl) < 1e-9 and w_fl > 0.9
assert abs(w_separate - w_fl) < 0.02
first_excitation = values[1] - values[0]
stabilization = -5 * f2 - ground_energy(zeta, f2)

# ---------- two bonds from p_x and p_y to one-orbital ligands ----------
exc_mol = excitation_operators(10, 4)
coul_mol = coulomb_unit_f2(exc_mol, 5)
so_mol = one_body(spin_orbit_matrix(5), exc_mol)
hop = np.zeros((5, 5))
hop[0, 3] = hop[3, 0] = hop[1, 4] = hop[4, 1] = -1.0
hop_mol = one_body(np.kron(hop, np.eye(2)), exc_mol)
charge_mol = 0.0
for orbitals, neutral in (([0, 1, 2], 2), ([3], 1), ([4], 1)):
    mask = np.zeros(5)
    mask[orbitals] = 1.0
    number = one_body(np.kron(np.diag(mask), np.eye(2)), exc_mol)
    shift = number - neutral * np.eye(len(number))
    charge_mol = charge_mol + shift @ shift / 2
U_EV = 6.0
h_plain = f2 * coul_mol + U_EV * charge_mol


def bond_total(t, z):
    h = h_plain + t * hop_mol
    if z:
        h = h + z * so_mol
    return ground_energy(z, f2) - np.linalg.eigvalsh(h)[0]


assert abs(bond_total(0.0, 0.0)) < 1e-8
assert abs(bond_total(0.0, zeta)) < 1e-8
bond_rows = []
for bond in (2.0, 3.0, 4.0):
    t = brentq(lambda x: bond_total(x, 0.0) - 2 * bond, 0.1, 9.0, xtol=1e-8)
    val, vec = np.linalg.eigh(h_plain + t * hop_mol)
    assert val[1] - val[0] > 0.05
    assert abs(vec[:, 0] @ so_mol @ vec[:, 0]) < 1e-8
    left = bond_total(t, zeta)
    assert left >= 2 * bond - stabilization - 1e-7
    assert 0 < left < 2 * bond
    bond_rows.append((bond, t, left / 2, bond - stabilization / 2))

# ---------- printed results ----------
print("p^2 model, energies in units of F2")
for ratio in (0, 1, 3, 10, 30, 100):
    e0 = ground_energy(ratio, 1.0)
    print(f"zeta/F2={ratio:3d}: E0={e0:9.3f}, E1-E0={-5 - ratio / 2 - e0:8.3f},"
          f" weight (p1/2)^2={closed_weight(ratio, 1.0):.4f}")
print("Flerovium atom, Dirac-LDA (VWN correlation)")
print(f"nuclear charge Z = {CHARGE}, mass number = {MASS_NUMBER}")
print(f"nuclear sphere radius = {nuc_radius * BOHR_M * 1e15:.2f} fm")
print(f"7s1/2 orbital energy = {lev[-1][0] * HARTREE_EV:.2f} eV")
print(f"7p1/2 orbital energy = {lev[1][0] * HARTREE_EV:.2f} eV")
print(f"7p3/2 orbital energy = {lev[-2][0] * HARTREE_EV:.2f} eV")
print(f"7p1/2 mean radius = {mean_radius(lev[1]):.2f} bohr")
print(f"7p3/2 mean radius = {mean_radius(lev[-2]):.2f} bohr")
print(f"orbital gap, ground potential = {gap:.2f} eV")
print(f"orbital gap, transition state = {gap_mid:.3f} eV")
print(f"total-energy difference of configurations = {gap_total:.3f} eV")
print(f"orbital gap, light speed x100 = {gap_nr:.5f} eV")
print(f"7p energy, light speed x100 = {lev_nr[1][0] * HARTREE_EV:.2f} eV")
print(f"7p mean radius, light speed x100 = {mean_radius(lev_nr[1]):.2f} bohr")
print(f"zeta = {zeta:.3f} eV")
print(f"F2 from 7p1/2-7p3/2 exchange integral = {f2:.4f} eV")
print(f"F2 from 7p3/2 direct integral = {f2_three:.4f} eV")
print(f"zeta/F2 = {zeta / f2:.1f}")
print(f"weight of (7p1/2)^2 = {w_fl:.4f}")
print(f"same weight with separate integrals = {w_separate:.4f}")
print(f"mean number of 7p3/2 electrons = {2 * (1 - w_fl):.4f}")
print(f"J=0 ground energy E0 = {ground_energy(zeta, f2):.3f} eV")
print(f"first excitation E1-E0 = {first_excitation:.2f} eV")
print(f"atomic stabilization A = {stabilization:.2f} eV")
print(f"A per bond for two bonds = {stabilization / 2:.2f} eV")
print(f"Two-ligand model, U = {U_EV:.1f} eV, energies per bond in eV")
for bond, t, left, bound in bond_rows:
    print(f"without spin-orbit {bond:.1f}: hopping {t:.3f}, with spin-orbit"
          f" {left:.2f}, lower bound {bound:.2f}, kept {100 * left / bond:.0f} %")
print("all assertions hold")
```

Running it gives:

```
p^2 model, energies in units of F2
zeta/F2=  0: E0=   -5.000, E1-E0=   0.000, weight (p1/2)^2=0.6667
zeta/F2=  1: E0=   -6.124, E1-E0=   0.624, weight (p1/2)^2=0.7462
zeta/F2=  3: E0=   -8.950, E1-E0=   2.450, weight (p1/2)^2=0.8518
zeta/F2= 10: E0=  -21.375, E1-E0=  11.375, weight (p1/2)^2=0.9636
zeta/F2= 30: E0=  -60.523, E1-E0=  40.523, weight (p1/2)^2=0.9946
zeta/F2=100: E0= -200.164, E1-E0= 145.164, weight (p1/2)^2=0.9995
Flerovium atom, Dirac-LDA (VWN correlation)
nuclear charge Z = 114, mass number = 289
nuclear sphere radius = 7.93 fm
7s1/2 orbital energy = -13.42 eV
7p1/2 orbital energy = -5.18 eV
7p3/2 orbital energy = -1.57 eV
7p1/2 mean radius = 2.80 bohr
7p3/2 mean radius = 4.24 bohr
orbital gap, ground potential = 3.61 eV
orbital gap, transition state = 3.795 eV
total-energy difference of configurations = 3.798 eV
orbital gap, light speed x100 = 0.00020 eV
7p energy, light speed x100 = -3.74 eV
7p mean radius, light speed x100 = 3.66 bohr
zeta = 2.406 eV
F2 from 7p1/2-7p3/2 exchange integral = 0.1127 eV
F2 from 7p3/2 direct integral = 0.1209 eV
zeta/F2 = 21.3
weight of (7p1/2)^2 = 0.9898
same weight with separate integrals = 0.9899
mean number of 7p3/2 electrons = 0.0203
J=0 ground energy E0 = -4.892 eV
first excitation E1-E0 = 3.13 eV
atomic stabilization A = 4.33 eV
A per bond for two bonds = 2.16 eV
Two-ligand model, U = 6.0 eV, energies per bond in eV
without spin-orbit 2.0: hopping 2.050, with spin-orbit 0.85, lower bound -0.16, kept 42 %
without spin-orbit 3.0: hopping 2.643, with spin-orbit 1.60, lower bound 0.84, kept 53 %
without spin-orbit 4.0: hopping 3.206, with spin-orbit 2.46, lower bound 1.84, kept 61 %
all assertions hold
```
